\section*{The off-diagonal 1S–2S Bethe logarithm from a symmetrized self-energy, part 2}

We want the Bethe logarithm $\ln k_0(1S,2S)$ of the off-diagonal low-energy self-energy element $M$ between $a=1S$ and $b=2S$, and to see whether the mean of the two ordinary (diagonal, $a=b$) Bethe logarithms could replace it. The model is a nonrelativistic electron in the dipole approximation, with an infinitely heavy point nucleus. The self-energy operator is averaged over the two reference energies.

Unless stated otherwise, $\hbar=m=e=Z=1$, energies are in hartree, $\mathrm{Ry}=\tfrac12$, and $H=p^2/2-1/r$. Repeated Cartesian indices $i$ are summed. The photon energy is $\kappa$, with cutoff $K$. The label $N=1,2$ denotes the reference energy $E=-1/2N^2$. The quantity sought is
\begin{equation}
\ln k_0=\frac{B_1+B_2}{2C},\qquad
B_N=\langle a|p_i\,x_N\ln(2x_N)\,p_i|b\rangle,\qquad
x_N=H+\frac1{2N^2},
\label{eq:restate}
\end{equation}
Here $C=2\pi\psi_a(0)\psi_b(0)$, with both wave functions positive at the origin, is the averaged coefficient of the cutoff logarithm. Lemma 3 showed, by a formal delta-function step, that $C=\langle a|p_i(H-\bar E)p_i|b\rangle$. For one reference energy the coefficient is
\begin{equation}
C_N=C+(\bar E-E)D,\qquad D=\langle a|p^2|b\rangle,\qquad \bar E=-\frac5{16}.
\end{equation}

With $x=H-E$, the photon integral is
\begin{equation}
\int_0^K\frac{x\,d\kappa}{x+\kappa}=x\ln\frac{K+x}{x}
=x\left[\ln K-\ln x+\ln\Big(1+\frac{x}{K}\Big)\right].
\label{eq:photonint}
\end{equation}

Theorem 1, in Gaussian units with nuclear charge $Ze$, $\alpha=e^2/\hbar c$, $n_a=1$, $n_b=2$ and $M_{ab}=M$, states that
\begin{equation}
M_{ab}=\frac{4\alpha}{3\pi}\,\frac{(Z\alpha)^4mc^2}{(n_an_b)^{3/2}}
\left[\ln\frac{K}{Z^2\mathrm{Ry}}-\ln k_0(a,b)\right].
\label{eq:theorem1}
\end{equation}
It holds for $Z^2\mathrm{Ry}\ll K\ll mc^2$, up to a remainder in the bracket that vanishes for $K\gg Z^2\mathrm{Ry}$ and comes from the last term of Eq.~\eqref{eq:photonint}.

\subsection{Lemma 4: radial form and constants}

The radial functions are $R_1=2e^{-r}$ and $R_2=(1-r/2)e^{-r/2}/\sqrt2$. The momentum acts as $p_i\psi=-i\hat r_iR'(r)Y_{00}$. Each of the three functions $\hat r_iY_{00}$ has $l=1$ and squared norm $\frac13$. The factors $+i$ from the bra and $-i$ from the ket multiply to one. For any function $f$ of $H$, therefore,
\begin{equation}
\langle a|p_if(H)p_i|b\rangle=\int_0^\infty g_1\,f(h)\,g_2\,dr,\qquad
h=-\frac12\frac{d^2}{dr^2}+\frac1{r^2}-\frac1r,
\end{equation}
with
\begin{equation}
g_1=rR_1'=-2re^{-r},\qquad
g_2=rR_2'=\frac{r}{\sqrt2}\Big(\frac r4-1\Big)e^{-r/2}.
\end{equation}
The constants are $C=2\pi\cdot\pi^{-1/2}(8\pi)^{-1/2}=1/\sqrt2$ and
\begin{equation}
D=-\sqrt2\int_0^\infty r^2\Big(\frac r4-1\Big)e^{-3r/2}dr
=-\sqrt2\left(\frac8{27}-\frac{16}{27}\right)=\frac{8\sqrt2}{27}.
\end{equation}
Hence $D/C=16/27$. Since $\bar E-E=\pm\frac3{16}$ for $N=1,2$, the one-energy coefficients are
\begin{equation}
C_1=\frac{10}9\,C,\qquad C_2=\frac89\,C .
\end{equation}

The locality of $C$ can now be confirmed without delta functions. The energy integral, with the kinetic term integrated by parts, is
\begin{equation}
\int_0^\infty\Big(\frac{g_1'g_2'}2+\frac{g_1g_2}{r^2}-\frac{g_1g_2}r\Big)dr
=\frac1{\sqrt2}\left(\frac8{27}+\frac{30}{27}-\frac{16}{27}\right)=\frac{22}{27}\,C .
\end{equation}
Adding $-\bar ED=\frac5{16}\cdot\frac{16}{27}C=\frac5{27}C$ gives $C$, as Lemma 3 requires.

\subsection{Lemma 5: Sturmian form of the resolvent}

Let $\tau=\sqrt{2(\kappa-E)}$ and $z=2\tau r$. For $n\ge2$ define
\begin{equation}
S_n(r)=\frac1{\nu_n}\,z^2e^{-z/2}L^{3}_{n-2}(z),\qquad \nu_n^2=n(n^2-1).
\end{equation}
Then
\begin{equation}
(h-E+\kappa)^{-1}=\sum_{n=2}^\infty\frac{|S_n\rangle\langle S_n|}{n\tau-1}.
\label{eq:green}
\end{equation}

\textit{Proof.} The functions satisfy
\begin{equation}
\Big(-\frac12\frac{d^2}{dr^2}+\frac1{r^2}+\frac{\tau^2}2\Big)S_n=\frac{n\tau}r\,S_n .
\label{eq:sturm}
\end{equation}
To see this, divide by $-2\tau^2$ and use $z$. The equation becomes $S''-2S/z^2-S/4+nS/z=0$. Inserting $S\propto z^2e^{-z/2}L$ and dividing by $ze^{-z/2}$ leaves
\begin{equation}
zL''+(4-z)L'+(n-2)L=0,
\end{equation}
the equation of $L^3_{n-2}$. The orthogonality of these polynomials with weight $z^3e^{-z}$ and norm $(n+1)!/(n-2)!=\nu_n^2$ gives
\begin{equation}
\int_0^\infty S_nS_{n'}\frac{dr}r=\delta_{nn'},\qquad
\sum_nS_n(r)S_n(r')=r\,\delta(r-r').
\end{equation}
Since $h-E+\kappa$ equals the operator in Eq.~\eqref{eq:sturm} minus $1/r$, it turns $S_n$ into $(n\tau-1)S_n/r$. Applied to the right side of Eq.~\eqref{eq:green}, it therefore gives $\delta(r-r')$. $\square$

The set is discrete for every $\kappa$, so one sum covers both the bound and the continuum P states.

\textit{Projections.} The generating function $\sum_ks^kL^3_k(z)=(1-s)^{-4}e^{-zs/(1-s)}$ gives
\begin{equation}
\sum_ks^k\int_0^\infty r^3e^{-(\beta+\tau)r}L_k^3(2\tau r)\,dr
=\frac6{[\beta+\tau-(\beta-\tau)s]^4}.
\end{equation}
Expanding in $s$, with $k=n-2$, the integral is
\begin{equation}
J_n(\beta)=\nu_n^2\,\frac{(\beta-\tau)^{n-2}}{(\beta+\tau)^{n+2}} .
\end{equation}
An extra factor $r$ in the integrand is produced by $-d/d\beta$:
\begin{equation}
-\frac{dJ_n}{d\beta}=\nu_n^2\,\frac{(\beta-\tau)^{n-3}}{(\beta+\tau)^{n+3}}\,(4\beta-2n\tau).
\end{equation}
The projection on $g_1$ is $-(8\tau^2/\nu_n)J_n(1)$. The one on $g_2$ is $(4\tau^2/\sqrt2\,\nu_n)[-\frac14J_n'(\frac12)-J_n(\frac12)]$. In the second, the bracket contributes $(1-n\tau)/2-(\frac14-\tau^2)$. Thus
\begin{align}
\langle S_n|g_1\rangle&=-8\tau^2\nu_n\frac{(1-\tau)^{n-2}}{(1+\tau)^{n+2}},\label{eq:v1}\\
\langle S_n|g_2\rangle&=2\sqrt2\,\tau^2\nu_n
\frac{(\frac12-\tau)^{n-3}}{(\frac12+\tau)^{n+3}}\Big(\frac14+\tau^2-\frac{n\tau}2\Big).\label{eq:v2}
\end{align}

\subsection{Theorem 2: the sum and the remaining integral}

Let $t=1/\tau$ and
\begin{equation}
q=\frac{(1-\tau)(\frac12-\tau)}{(1+\tau)(\frac12+\tau)},\qquad
\Lambda=\frac{6q^2}{2-t}\;{}_2F_1(4,2-t;3-t;q).
\end{equation}
The resolvent element $P=\langle a|p_i(H-E+\kappa)^{-1}p_i|b\rangle$ is
\begin{equation}
P=\frac{16\sqrt2\,\tau^3}{(1-\tau^2)^2(\frac14-\tau^2)^3}
\left[\Big(\frac14-\tau^2\Big)\Lambda+\frac{3\tau q^2}{(1-q)^4}\right],
\label{eq:P}
\end{equation}
and with $F_N=D-\kappa P$ and $\kappa=\frac12(t^{-2}-N^{-2})$,
\begin{equation}
B_N=-2C_N\ln N-\int_0^N\frac{F_N-2C_Nt^2}{t^3}\,dt .
\label{eq:B}
\end{equation}

\textit{Proof.} Multiply Eqs.~\eqref{eq:v1} and \eqref{eq:v2} and use $1/(n\tau-1)=t/(n-t)$:
\begin{equation}
P=-\frac{16\sqrt2\,\tau^3}{(1-\tau^2)^2(\frac14-\tau^2)^3}
\sum_{n=2}^\infty n(n^2-1)\,q^n\,\frac{\frac14+\tau^2-n\tau/2}{n-t}.
\end{equation}
Because $t\tau=1$, the last numerator equals $(\tau^2-\frac14)-\frac\tau2(n-t)$. Two sums remain. With $n=k+2$ one has $n(n^2-1)=(k+3)!/k!=6(4)_k/k!$, where $(c)_k=c(c+1)\cdots(c+k-1)$, and
\begin{equation}
\frac1{k+2-t}=\frac1{2-t}\,\frac{(2-t)_k}{(3-t)_k}.
\end{equation}
Therefore
\begin{equation}
\sum_n\frac{n(n^2-1)q^n}{n-t}=\Lambda,\qquad
\sum_nn(n^2-1)q^n=\frac{6q^2}{(1-q)^4},
\end{equation}
and Eq.~\eqref{eq:P} follows. The apparent poles at $\tau=1$ and $\tau=\frac12$ cancel. In the original terms the one delicate case is $n=2$, where $(\frac12-\tau)/(2\tau-1)=-\frac12$ stays finite.

For Eq.~\eqref{eq:B}, note that $F_N=\langle a|p_i\,x_N(x_N+\kappa)^{-1}p_i|b\rangle$. The photon integral \eqref{eq:photonint} then gives
\begin{equation}
B_N=\lim_{K\to\infty}\left[C_N\ln(2K)-\int_0^KF_N\,d\kappa\right].
\end{equation}
Subtract $C_N/(\kappa+1/2N^2)=2C_Nt^2$ from $F_N$. The subtracted term integrates to $C_N\ln(2N^2K+1)$, and together with $C_N\ln(2K)$ this leaves $-2C_N\ln N$. Finally $d\kappa=-dt/t^3$, and $\kappa$ from $0$ to $\infty$ means $t$ from $N$ to $0$. $\square$

At large $\tau$ the ratio approaches $q\simeq1-3/\tau$, so a term-by-term sum needs a number of terms proportional to $\tau$. The closed form avoids this. The integrand of Eq.~\eqref{eq:B} stays finite at $t=0$, because $F_N$ differs from $C_N/\kappa$ by a term of order $\kappa^{-3/2}$, which comes from the momentum tail derived next.

\subsection{Lemma 6: finite cutoff}

To leading order at large $K$, the bracket of Theorem 1 has the remainder
\begin{equation}
\delta(K)=\frac8{\sqrt{K/\mathrm{Ry}}} .
\label{eq:tail}
\end{equation}

\textit{Derivation.} At large wave number $k$ the P wave is nearly free, and the Coulomb distortion is a correction of relative order $1/k$. The free wave, normalized in $k$, is $\sqrt{2/\pi}\,kr\,j_1(kr)$. The leading overlap comes from $g\simeq rR'(0)$ near the nucleus. With $u=kr$ and $u^2j_1(u)=\sin u-u\cos u$,
\begin{equation}
\int_0^\infty e^{-\eta u}(\sin u-u\cos u)\,du
=\frac1{1+\eta^2}+\frac{1-\eta^2}{(1+\eta^2)^2}\;\to\;2\qquad(\eta\to0).
\end{equation}
The factor $e^{-\eta u}$ represents the decay of $g$, with $\eta$ proportional to $1/k$. Each overlap is thus $\sqrt{2/\pi}\,2R'(0)/k^2$. With $R_1'(0)=-2$ and $R_2'(0)=-1/\sqrt2$, the product of the two overlaps is
\begin{equation}
w(k)\simeq\frac{8\sqrt2}{\pi k^4}.
\end{equation}
The remainder in Eq.~\eqref{eq:photonint} contains $x\ln(1+x/K)$ with $x\simeq k^2/2$. Hence
\begin{equation}
\delta=\frac1C\int_0^\infty\frac{8\sqrt2}{\pi k^4}\,\frac{k^2}2\ln\Big(1+\frac{k^2}{2K}\Big)dk
=\frac8\pi\cdot\frac\pi{\sqrt{2K}}=\frac8{\sqrt{2K}},
\end{equation}
where integration by parts gives $\int_0^\infty k^{-2}\ln(1+c^2k^2)\,dk=\pi c$. In hartree $2K=K/\mathrm{Ry}$. $\square$

The sum over P states gives $\delta\sqrt{K/\mathrm{Ry}}=7.999$ at $K=10^{10}$ Ry. That value of $K$ tests the mathematics of the dipole model and has no physical meaning as a cutoff.

\subsection{Numerical value and hydrogen}

At $\kappa=1$ hartree and $E=E_{1S}$, one has $\tau=\sqrt3$ and $q=0.1479$. The partial Sturmian sums for $P$ up to $n=2,3,4,6,10$ are $0.19794$, $0.22747$, $0.22493$, $0.22088$ and $0.22046$. The closed form gives $0.22046$.

The integrals \eqref{eq:B} give $B_1=2.185509$ and $B_2=1.982986$. With $2C=\sqrt2$,
\begin{equation}
\ln k_0(1S,2S)=\frac{2.185509+1.982986}{1.414214}=2.947571 .
\end{equation}
An explicit sum over bound and continuum P states agrees to the nine printed decimals; see the numerical output. The same calculation gives $2.984129$ for 1S and $2.811770$ for 2S. The off-diagonal value lies between them, but above their mean $2.897949$. In energy, $k_0$ corresponds to $19.06$ Ry, or $259.3$ eV, for $Z=1$.

Bound P states contribute $-0.0118$ and the continuum $2.9594$. The negative sign can be derived. At $\tau=1/n$, $S_n$ is proportional to the bound $n$P function, and both projections \eqref{eq:v1} and \eqref{eq:v2} are negative for $n\ge3$. Their product is positive. For 2P the second projection vanishes. The excitation energies in Ry are $1-1/n^2$ and $\frac14-1/n^2$, both below one, so their logarithms are negative.

For hydrogen with an infinitely heavy nucleus, the prefactor of $M$ divided by Planck's constant is $383.66$ MHz. Take $K=1000$ Ry, which is $0.027\,mc^2$. The logarithmic form of the bracket is
\begin{equation}
\ln1000-2.9476=3.9602,\qquad
383.66\ \mathrm{MHz}\times3.9602=1519\ \mathrm{MHz}.
\end{equation}
Direct integration up to this $K$ gives a bracket of $4.1879$, or $1607$ MHz. The logarithmic form is $5.4\%$ below that value. Adding $8/\sqrt{1000}=0.2530$ raises the bracket to $4.2132$, or $1616$ MHz, which is $0.6\%$ above it. At this cutoff the power correction is thus still visible. The complete element cannot depend on $K$, so the dependence on $K$, including this correction, must cancel when the high-energy part is joined with retardation taken into account.

The mean of the diagonal logarithms, used in place of $\ln k_0(1S,2S)$, would change the element by
\begin{equation}
383.66\ \mathrm{MHz}\times(2.9476-2.8979)\simeq19\ \mathrm{MHz}.
\end{equation}
This is $1.2\%$ of the directly integrated element at the chosen cutoff, $1607$ MHz. The shift itself does not depend on $K$. These frequencies describe the low-energy dipole part alone. They omit retardation below the cutoff, the high-energy self-energy, vacuum polarization, relativistic corrections and nuclear recoil, and they are not transition frequencies.

\section*{Table of computed values}
\begin{verbatim}
Z-scaled atomic units (Z = 1) unless another unit is named
Matrix model: deviation ratio, halved coupling 3.9998
D = <1S|p^2|2S>                        0.41902624
C = 2 pi psi_1S(0) psi_2S(0)           0.70710678
C_E at E(1S)                          0.78567420
  ratio C_E/C                          1.11111111
  B_E, Sturmian                        2.18550869
C_E at E(2S)                          0.62853936
  ratio C_E/C                          0.88888889
  B_E, Sturmian                        1.98298603
Resolvent element P at kappa = 1 hartree, E = E(1S):
  tau                                  1.732051
  q                                    0.147903
  Sturmian sum n = 2..2                0.1979353110
  Sturmian sum n = 2..3                0.2274682871
  Sturmian sum n = 2..4                0.2249297968
  Sturmian sum n = 2..6                0.2208830337
  Sturmian sum n = 2..10               0.2204576494
  closed form                          0.2204566111
  sum over P states                    0.2204566111
Bethe logarithms (argument in Z^2 Ry), Sturmian | P-state sum:
  ln k0(1S,1S)   2.984128556 | 2.984128556
  ln k0(2S,2S)   2.811769893 | 2.811769893
  ln k0(1S,2S)   2.947570885 | 2.947570885
Mean of the two diagonal logarithms    2.897949224
Bound-state share of ln k0(1S,2S)      -0.011821
Continuum share of ln k0(1S,2S)        2.959392
k0(1S,2S), Z = 1                       19.05960 Ry
k0(1S,2S), Z = 1                       259.319 eV
sqrt(K/Ry) * remainder at K = 1e10 Ry  7.99911
Hydrogen, infinite nuclear mass, low-energy element M/h:
  prefactor                            383.65856 MHz
  Bethe-log part, -prefactor*ln k0     -1130.8608 MHz
  chosen cutoff K                      1000 Ry
  K/(m c^2)                            0.02663
  bracket, finite K                    4.187917
  bracket, logarithmic form            3.960184
  bracket, with 8/sqrt(K/Ry)           4.213167
  M/h, finite K                        1606.7300 MHz
  M/h, logarithmic form                1519.3586 MHz
  M/h, with 8/sqrt(K/Ry)               1616.4174 MHz
\end{verbatim}
